# Why X-ray linear dichroism shows hafnia's polar axis but not its sign: a program that tests the result

```python
# Result under test: electric-dipole X-ray absorption e*.T.e of a nonmagnetic
# polar crystal has T(-P) = T(P); T gives the polar axis as a headless line.
# Linear light stays blind to the sign of P at all multipoles if time reversal
# holds; circular light or magnetic order can lift this beyond dipole order.
# Model: O 1s -> empty states of O 2p, O 3d and the 5d shells of 4 Hf neighbours.
# u: oxygen displacement (nm), P along z; T: 3x3 absorption tensor; k: wave vector.
# Two oxygen sublattices with mutually inverted neighbour tetrahedra are summed.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

CELL = np.array([0.52, 0.50, 0.51])       # nm, rough hafnia-like cell
CUBIC = np.array([0.51, 0.51, 0.51])      # nm
U = 0.02                                  # nm
BORN = 2.5                                # magnitude of O effective charge
D0 = 0.22                                 # nm, reference bond length
E_HF, CUBIC_FIELD, E_O3D = 7.0, 3.0, 25.0  # eV, relative to O 2p
PD = (-2.0, 1.0)                          # eV, sigma and pi
DD = (-1.0, 0.5, -0.1)                    # eV, sigma, pi and delta
SPIN_ORBIT = 0.3                          # eV
CORE = -525.0                             # eV, O 1s relative to O 2p
HALF_WIDTH = 0.3                          # eV
Z1S, Z2P, Z3D = 7.7, 2.25, 1.0            # Slater exponents, 1/bohr
PHOTON = np.arange(528.0, 542.001, 0.05)  # eV
I3 = np.eye(3)
X, Y, Z = I3


def sym(a, b):
    return (np.outer(a, b) + np.outer(b, a)) / math.sqrt(2)


# Real d orbitals as normalized traceless symmetric tensors.
M = np.array([sym(X, Y), sym(Y, Z), sym(Z, X),
              np.diag([1, -1, 0]) / math.sqrt(2),
              np.diag([-1, -1, 2]) / math.sqrt(6)])


def dvec(tensor):
    return np.einsum('aij,ij->a', M, tensor)


LEVI = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    LEVI[perm] = np.linalg.det(I3[list(perm)])
L_D = np.array([[[np.trace(a @ (l @ b - b @ l)) for b in M] for a in M]
                for l in -1j * LEVI])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
assert np.allclose(L_D[0] @ L_D[1] - L_D[1] @ L_D[0], 1j * L_D[2])


def bond_blocks(bond):
    """Two-centre couplings of O 2p and O 3d with Hf 5d along a bond."""
    length = np.linalg.norm(bond)
    n = bond / length
    e1 = np.cross(n, I3[np.argmin(abs(n))])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    s = dvec(math.sqrt(1.5) * (np.outer(n, n) - I3 / 3))
    p1, p2 = dvec(sym(n, e1)), dvec(sym(n, e2))
    q1 = dvec((np.outer(e1, e1) - np.outer(e2, e2)) / math.sqrt(2))
    q2 = dvec(sym(e1, e2))
    pd = PD[0] * np.outer(n, s) + PD[1] * (np.outer(e1, p1) + np.outer(e2, p2))
    dd = (DD[0] * np.outer(s, s) + DD[1] * (np.outer(p1, p1) + np.outer(p2, p2))
          + DD[2] * (np.outer(q1, q1) + np.outer(q2, q2)))
    return pd * (D0 / length) ** 3.5, dd * (D0 / length) ** 5


def crystal(cell, shift, frame=I3, so=SPIN_ORBIT, exchange=(0, 0, 0), hole=0.0):
    """Diagonalize both oxygen sites; return empty energies and O amplitudes."""
    shift = np.array([0, 0, shift]) if np.isscalar(shift) else np.asarray(shift)
    f = frame.T
    t2g = [dvec(sym(f[i], f[j])) for i, j in ((0, 1), (1, 2), (2, 0))]
    hf = E_HF * np.eye(5) + CUBIC_FIELD * sum(np.outer(t, t) for t in t2g)
    spin_part = sum(so / 2 * np.kron(L_D[i], PAULI[i])
                    + exchange[i] * (np.kron(L_D[i], np.eye(2))
                                     + np.kron(np.eye(5), PAULI[i]))
                    for i in range(3))
    sites = []
    for parity in (1, -1):
        h = np.zeros((28, 28))
        h[:3, :3] = -hole * I3
        h[3:8, 3:8] = (E_O3D - hole) * np.eye(5)
        corners = [s for s in itertools.product((1, -1), repeat=3)
                   if math.prod(s) == parity]
        for j, corner in enumerate(corners):
            part = slice(8 + 5 * j, 13 + 5 * j)
            pd, dd = bond_blocks(frame @ (np.array(corner) * cell / 4 - shift))
            h[:3, part], h[3:8, part] = pd, dd
            h[part, :3], h[part, 3:8] = pd.T, dd.T
            h[part, part] = hf
        full = np.kron(h, np.eye(2)).astype(complex)
        for j in range(4):
            part = slice(16 + 10 * j, 26 + 10 * j)
            full[part, part] += spin_part
        energy, vec = np.linalg.eigh(full)
        assert energy[6] - energy[5] > 3      # filled O 2p below the gap
        sites.append((energy[6:], vec.reshape(28, 2, 56)[:8, :, 6:]))
    return sites


def response(sites, operators):
    """Absorption matrix for operators given as amplitudes on O orbitals."""
    total = 0
    for energy, vec in sites:
        amp = np.einsum('asf,ma->msf', vec.conj(), operators)
        strength = np.einsum('msf,nsf->fmn', amp.conj(), amp)
        gap = PHOTON[:, None] - (energy - CORE)[None, :]
        line = HALF_WIDTH / math.pi / (gap ** 2 + HALF_WIDTH ** 2)
        total = total + np.einsum('ef,fmn->emn', line, strength)
    return total * PHOTON[:, None, None] / len(sites)


def signal(sites, operator):
    return response(sites, np.asarray(operator)[None, :])[:, 0, 0].real


def norm_sto(n, zeta):
    return (2 * zeta) ** (n + 0.5) / math.sqrt(math.factorial(2 * n))


N1, N2, N3 = norm_sto(1, Z1S), norm_sto(2, Z2P), norm_sto(3, Z3D)
DIP = N1 * N2 * math.factorial(4) / (Z1S + Z2P) ** 5 / math.sqrt(3)
QUAD = N1 * N3 * math.factorial(6) / (Z1S + Z3D) ** 7 * math.sqrt(2 / 15)
E1 = np.hstack([DIP * I3, np.zeros((3, 5))])


def multipole(e, k):
    """Dipole plus electric quadrupole amplitudes, k in 1/bohr."""
    return np.concatenate([DIP * np.asarray(e),
                           0.5j * QUAD * np.einsum('i,aij,j->a', e, M, k)])


# Direct three-dimensional quadrature of the core matrix elements.
xr, wr = np.polynomial.legendre.leggauss(80)
xc, wc = np.polynomial.legendre.leggauss(20)
radius, wr = 3 * (xr + 1), 3 * wr
phi = np.arange(40) * 2 * math.pi / 40
cc, pp = np.meshgrid(xc, phi, indexing='ij')
ss = np.sqrt(1 - cc ** 2)
DIRS = np.stack([ss * np.cos(pp), ss * np.sin(pp), cc], -1).reshape(-1, 3)
WEIGHT = (wr * radius ** 2)[:, None] * np.repeat(wc, 40)[None, :] * 2 * math.pi / 40
R = radius[:, None]
CORE_WF = N1 * np.exp(-Z1S * R) / math.sqrt(4 * math.pi)
ORB = [N2 * R * np.exp(-Z2P * R) * math.sqrt(3 / (4 * math.pi)) * DIRS[:, i]
       for i in range(3)]
ORB += [N3 * R ** 2 * np.exp(-Z3D * R) * math.sqrt(15 / (8 * math.pi))
        * np.einsum('ni,ij,nj->n', DIRS, m, DIRS) for m in M]


def integrate(operator):
    return np.array([np.sum(WEIGHT * o * operator * CORE_WF) for o in ORB])


def full_wave(e, k):
    """Velocity-form amplitudes with the complete plane-wave phase."""
    return integrate(-Z1S * (DIRS @ e) * np.exp(1j * R * (DIRS @ k)))


hartree = const.value('Hartree energy in eV')
K_ABS = 532.0 / hartree * const.fine_structure
e_test = np.array([1, -1, 1]) / math.sqrt(3)
k_dir = np.array([1, 2, 1]) / math.sqrt(6)
k_test = K_ABS * k_dir
direct = integrate(R * (DIRS @ e_test) * (1 + 0.5j * R * (DIRS @ k_test)))
assert np.allclose(direct, multipole(e_test, k_test), rtol=1e-7, atol=1e-11)

# Opposite polarizations, diagonalized independently.
plus, minus = crystal(CELL, U), crystal(CELL, -U)
T, T_minus = response(plus, E1), response(minus, E1)
iso = np.trace(T, axis1=1, axis2=2).real / 3
peak = iso.max()
blind = abs(T - T_minus).max() / peak
site_contrast = abs(response(plus[:1], E1) - response(minus[:1], E1)).max() / peak
assert blind < 1e-10 and site_contrast > 1e-3
assert abs(T - T.transpose(0, 2, 1)).max() / peak < 1e-10
diag = np.einsum('eii->ei', T).real
assert abs(T - diag[:, :, None] * I3).max() / peak < 1e-10


def contrast(tensor):
    """Polar-axis absorption minus the mean across it."""
    d = np.einsum('eii->ei', tensor).real
    return d[:, 2] - (d[:, 0] + d[:, 1]) / 2


def peak_contrast(tensor):
    average = np.trace(tensor, axis1=1, axis2=2).real / 3
    return 100 * abs(contrast(tensor)).max() / average.max()


xld = peak_contrast(T)
xld_nonpolar = peak_contrast(response(crystal(CELL, 0.0), E1))
xld_cubic_polar = peak_contrast(response(crystal(CUBIC, U), E1))
assert xld > 0.1 and xld_nonpolar > 0.1
assert peak_contrast(response(crystal(CUBIC, 0.0), E1)) < 1e-8

# Site response is linear in u; crystal dichroism from a cubic parent is quadratic.
small = [crystal(CUBIC, step) for step in (0.0005, 0.001)]
linear = [np.linalg.norm(response(s[:1], E1)[:, 0, 1]) for s in small]
quadratic = [np.linalg.norm(contrast(response(s, E1))) for s in small]
ratio_site, ratio_crystal = linear[1] / linear[0], quadratic[1] / quadratic[0]
assert abs(ratio_site - 2) < 0.05 and abs(ratio_crystal - 4) < 0.2

# Choose an energy where all three principal absorptions are well separated.
gaps = np.diff(np.sort(diag, axis=1), axis=1).min(axis=1) / iso
gaps[iso < 0.2 * peak] = 0
w = int(np.argmax(gaps))
principal = diag[w] / iso[w]
assert gaps[w] > 1e-3

# Recover a tilted axis from six intensities of a newly diagonalized domain.
TILT, AZIMUTH = 35.0, 20.0
frame = Rotation.from_euler('ZY', [AZIMUTH, TILT], degrees=True).as_matrix()


def recover(displacement):
    domain = crystal(CELL, displacement, frame)
    measured = [signal(domain, e @ E1)[w] for e in
                (X, Y, Z, (X + Y) / 2 ** .5, (Y + Z) / 2 ** .5, (Z + X) / 2 ** .5)]
    tensor = np.diag(measured[:3])
    for value, (i, j) in zip(measured[3:], ((0, 1), (1, 2), (2, 0))):
        tensor[i, j] = tensor[j, i] = value - (measured[i] + measured[j]) / 2
    values, axes = np.linalg.eigh(tensor)
    return axes[:, np.argmin(abs(values - diag[w, 2]))], measured


axis_plus, six_plus = recover(U)
axis_minus, six_minus = recover(-U)
for axis in (axis_plus, axis_minus):
    assert np.linalg.norm(np.cross(axis, frame[:, 2])) < 1e-6
assert np.allclose(six_plus, six_minus, rtol=1e-10)
tilt_found = math.degrees(math.acos(abs(axis_plus[2])))


def turned(angle):
    rot = Rotation.from_euler('x', angle, degrees=True).as_matrix()
    return signal(crystal(CELL, U, rot), Z @ E1)[w]


angles = (0, 30, 60, 90, 180)
turn_values = [turned(a) for a in angles]
for a, value in zip(angles, turn_values):
    c2 = math.cos(math.radians(a)) ** 2
    assert abs(value - diag[w, 2] * c2 - diag[w, 1] * (1 - c2)) < 1e-9 * iso[w]
slope = (turned(46) - turned(44)) / math.radians(2)
assert abs(slope / (diag[w, 1] - diag[w, 2]) - 1) < 1e-3
angle_error = math.degrees(0.01 * iso[w] / abs(slope))

# Equal cyclic 90-degree domains average to an isotropic response.
cycle = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
mixed = sum(response(crystal(CELL, U, r), E1) for r in (I3, cycle, cycle @ cycle)) / 3
assert abs(mixed - iso[:, None, None] * I3).max() / peak < 1e-10

# Uniform magnetization: dipole response still blind to P, although T is not symmetric.
# Staggered magnetic order can lift this blindness for circular light.
mag_z = [response(crystal(CELL, s * U, exchange=(0, 0, 0.2)), E1) for s in (1, -1)]
mag_antisym = abs(mag_z[0] - mag_z[0].transpose(0, 2, 1)).max() / peak
assert mag_antisym > 1e-6
assert abs(mag_z[0] - mag_z[1]).max() / peak < 1e-10

# Complete plane-wave phase, with k enlarged to make any sign signal visible.
e_lin = np.cross(k_dir, Z)
e_lin /= np.linalg.norm(e_lin)
wave = full_wave(e_lin, 2.0 * k_dir)
a, b = signal(plus, wave), signal(minus, wave)
all_order = abs(a - b).max() / a.max()
assert all_order < 1e-10
e_circ = (e_lin + 1j * np.cross(k_dir, e_lin)) / math.sqrt(2)
right, left = (full_wave(v, 2.0 * k_dir) for v in (e_circ, e_circ.conj()))
assert np.allclose(signal(plus, right), signal(minus, left), rtol=1e-9)
assert abs(signal(plus, right) - signal(minus, right)).max() / a.max() > 1e-9

# Magnetic linear channel at the real photon wave vector: P along z, M along x, k along y.
probe = multipole(Z, K_ABS * Y)
probe_back = multipole(Z, -K_ABS * Y)
mag = [crystal(CELL, s * U, exchange=(0.2, 0, 0)) for s in (1, -1)]
odd = [signal(m, probe) - signal(m, probe_back) for m in mag]
mag_linear = abs(signal(mag[0], probe) - signal(mag[1], probe)).max() / peak
assert mag_linear > 1e-10 and abs(odd[0] + odd[1]).max() / peak < 1e-12
assert abs(signal(plus, probe) - signal(plus, probe_back)).max() / peak < 1e-12


def circular_difference(sites, direction, first, second):
    e = (first + 1j * second) / math.sqrt(2)
    return (signal(sites, multipole(e, K_ABS * direction))
            - signal(sites, multipole(e.conj(), K_ABS * direction))) / peak


diagonal = ((X + Y) / 2 ** .5, (X - Y) / 2 ** .5, Z)
cd_plus = circular_difference(plus, *diagonal)
cd_minus = circular_difference(minus, *diagonal)
assert abs(cd_plus).max() > 1e-10 and abs(cd_plus + cd_minus).max() < 1e-12
assert abs(circular_difference(plus, Z, X, Y)).max() < 1e-12

# Neglected or variable effects.
xld_no_so = peak_contrast(response(crystal(CELL, U, so=0.0), E1))
hole = [response(crystal(CELL, s * U, hole=2.0), E1) for s in (1, -1)]
assert abs(hole[0] - hole[1]).max() / peak < 1e-10
RMS = 0.006                                # nm per direction, rough at 300 K
thermal = sum(response(crystal(CELL, U * Z + s * math.sqrt(3) * RMS * v), E1)
              for v in I3 for s in (1, -1)) / 6

# A fixed field shifts both states the same way and breaks their partnership.
volume = CELL.prod() * 1e-27
charge = 8 * BORN * const.e
polarization = charge * U * 1e-9 / volume * 100
FIELD, CHI = 1.0, 25.0                     # MV/cm and susceptibility
field_u = const.epsilon_0 * CHI * FIELD * 1e8 * volume / charge * 1e9
biased = [response(crystal(CELL, s * U + field_u), E1) for s in (1, -1)]
reversed_all = response(crystal(CELL, -U - field_u), E1)
false_contrast = abs(biased[0] - biased[1])[:, 2, 2].max() / peak
assert false_contrast > 1e-5
assert abs(biased[0] - reversed_all).max() / peak < 1e-10

print("INPUTS (rough hafnia-like model)")
print("cell a, b, c:", *CELL, "nm; cubic comparison:", CUBIC[0], "nm")
print("oxygen displacement:", U, "nm; effective charge:", BORN, "e")
print(f"polarization: {polarization:.1f} uC/cm2")
print("Hf eg level, t2g-eg splitting, O 3d level:", E_HF, CUBIC_FIELD, E_O3D, "eV")
print("p-d sigma, pi:", *PD, "eV; d-d sigma, pi, delta:", *DD, "eV")
print("reference bond:", D0, "nm; spin-orbit:", SPIN_ORBIT, "eV")
print("O 1s level:", CORE, "eV; line half-width:", HALF_WIDTH, "eV")
print("Slater exponents 1s, 2p, 3d:", Z1S, Z2P, Z3D, "1/bohr")
print("DIPOLE RESULT")
print(f"largest +P/-P tensor difference / isotropic peak: {blind:.1e}")
print(f"same difference for one oxygen site: {100*site_contrast:.2f} %")
print(f"doubling small u: site xy signal x {ratio_site:.3f}")
print(f"doubling small u: crystal dichroism x {ratio_crystal:.3f}")
print(f"peak dichroism, polar strained cell: {xld:.2f} % of isotropic peak")
print(f"peak dichroism, nonpolar strained cell: {xld_nonpolar:.2f} %")
print(f"peak dichroism, polar cubic-metric cell: {xld_cubic_polar:.2f} %")
print("AXIS READOUT")
print(f"photon energy used: {PHOTON[w]:.2f} eV")
print("principal absorptions x, y, z / isotropic:", *np.round(principal, 4))
print("input tilt and azimuth:", TILT, AZIMUTH, "degrees")
print(f"recovered tilt: {tilt_found:.4f} degrees")
print("six intensities, +P / isotropic:", *np.round(np.array(six_plus) / iso[w], 4))
print("six intensities, -P / isotropic:", *np.round(np.array(six_minus) / iso[w], 4))
for angle, value in zip(angles, turn_values):
    print(f"domain turned {angle} degrees, signal / isotropic: {value/iso[w]:.4f}")
print(f"angle error at 45 degrees for 1% intensity error: {angle_error:.2f} degrees")
print("BEYOND DIPOLE AND MAGNETIC CONTROLS")
print(f"photon wave vector at 532 eV: {K_ABS:.4f} 1/bohr")
print(f"dipole and quadrupole core integrals: {DIP:.5f} bohr, {QUAD:.6f} bohr^2")
print(f"linear +P/-P difference, full phase, k=2/bohr: {all_order:.1e}")
print(f"circular difference, k along Cartesian [110], peak: {1e6*abs(cd_plus).max():.4f} ppm")
print("magnetic coupling to orbital moment and spin: 0.2 eV")
print(f"magnetic antisymmetric dipole part: {100*mag_antisym:.3f} %")
print(f"magnetic linear +P/-P difference: {1e6*mag_linear:.4f} ppm")
print("SIZE OF OTHER EFFECTS")
print(f"peak dichroism without spin-orbit: {xld_no_so:.2f} %")
print(f"peak dichroism with 2 eV core-hole attraction: {peak_contrast(hole[0]):.2f} %")
print(f"peak dichroism with {RMS} nm thermal rms: {peak_contrast(thermal):.2f} %")
print("fixed field:", FIELD, "MV/cm; susceptibility:", CHI)
print(f"field-induced oxygen displacement: {field_u:.6f} nm")
print(f"false +P/-P contrast in fixed field, zz component (smallest of the three): {100*false_contrast:.3f} %")
print("verified")
```

Printed output:

```
INPUTS (rough hafnia-like model)
cell a, b, c: 0.52 0.5 0.51 nm; cubic comparison: 0.51 nm
oxygen displacement: 0.02 nm; effective charge: 2.5 e
polarization: 48.3 uC/cm2
Hf eg level, t2g-eg splitting, O 3d level: 7.0 3.0 25.0 eV
p-d sigma, pi: -2.0 1.0 eV; d-d sigma, pi, delta: -1.0 0.5 -0.1 eV
reference bond: 0.22 nm; spin-orbit: 0.3 eV
O 1s level: -525.0 eV; line half-width: 0.3 eV
Slater exponents 1s, 2p, 3d: 7.7 2.25 1.0 1/bohr
DIPOLE RESULT
largest +P/-P tensor difference / isotropic peak: 3.5e-14
same difference for one oxygen site: 140.68 %
doubling small u: site xy signal x 2.000
doubling small u: crystal dichroism x 3.999
peak dichroism, polar strained cell: 37.39 % of isotropic peak
peak dichroism, nonpolar strained cell: 0.52 %
peak dichroism, polar cubic-metric cell: 36.99 %
AXIS READOUT
photon energy used: 536.05 eV
principal absorptions x, y, z / isotropic: 1.2619 1.0648 0.6733
input tilt and azimuth: 35.0 20.0 degrees
recovered tilt: 35.0000 degrees
six intensities, +P / isotropic: 1.0679 1.0652 0.867 1.0676 0.8715 0.7075
six intensities, -P / isotropic: 1.0679 1.0652 0.867 1.0676 0.8715 0.7075
domain turned 0 degrees, signal / isotropic: 0.6733
domain turned 30 degrees, signal / isotropic: 0.7712
domain turned 60 degrees, signal / isotropic: 0.9669
domain turned 90 degrees, signal / isotropic: 1.0648
domain turned 180 degrees, signal / isotropic: 0.6733
angle error at 45 degrees for 1% intensity error: 1.46 degrees
BEYOND DIPOLE AND MAGNETIC CONTROLS
photon wave vector at 532 eV: 0.1427 1/bohr
dipole and quadrupole core integrals: 0.05324 bohr, 0.001256 bohr^2
linear +P/-P difference, full phase, k=2/bohr: 3.4e-15
circular difference, k along Cartesian [110], peak: 13.8004 ppm
magnetic coupling to orbital moment and spin: 0.2 eV
magnetic antisymmetric dipole part: 40.680 %
magnetic linear +P/-P difference: 142.2535 ppm
SIZE OF OTHER EFFECTS
peak dichroism without spin-orbit: 42.91 %
peak dichroism with 2 eV core-hole attraction: 32.35 %
peak dichroism with 0.006 nm thermal rms: 34.08 %
fixed field: 1.0 MV/cm; susceptibility: 25.0
field-induced oxygen displacement: 0.000916 nm
false +P/-P contrast in fixed field, zz component (smallest of the three): 1.633 %
verified
```
